# Graphical addressing of strings and determinants in restricted active space CI: verification in Python

```python
# Result under test: graphical addressing of occupation strings and RAS determinants.
# A string of N electrons in n orbitals is a path on vertices (k,m), m = electrons in
# orbitals 1..k. W[k][m] = number of head paths to (k,m), zero on deleted vertices.
# The occupied arc into (k,m) weighs W[k-1][m]; the sum of weights is the 0-based rank
# in increasing binary value (bit k-1 = orbital k). Tail counts U give dictionary order.
# RAS: n1,n2,n3 orbitals, at most hmax holes in RAS1 and pmax electrons in RAS3.
# Determinant address = offset(class pair) + a_alpha * L_beta + a_beta, class = (h,p).
import numpy as np, random
from math import comb
from itertools import combinations, product
from scipy import sparse
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants
from pyscf import gto, scf, ci, symm
from pyscf.fci import cistring, direct_spin1, spin_op

class Graph:
    def __init__(self, n, N, keep):
        self.n, self.N = n, N
        W = [[0]*(N+2) for _ in range(n+1)]
        U = [[0]*(N+2) for _ in range(n+1)]
        W[0][0] = int(keep(0, 0)); U[n][N] = int(keep(n, N))
        for k in range(1, n+1):
            for m in range(N+1):
                if keep(k, m):
                    W[k][m] = W[k-1][m] + (W[k-1][m-1] if m else 0)
        for k in range(n-1, -1, -1):
            for m in range(N+1):
                if keep(k, m):
                    U[k][m] = U[k+1][m] + U[k+1][m+1]
        self.W, self.U, self.size = W, U, W[n][N]
    def address(self, s):
        a = m = 0
        for k in range(1, self.n+1):
            if s >> (k-1) & 1:
                m += 1
                if m > self.N: return None
                a += self.W[k-1][m]
            if self.W[k][m] == 0: return None
        return a if m == self.N else None
    def arcs(self, s, lo, hi):
        return [self.W[k-1][low(s, k)] for k in range(lo, hi+1) if s >> (k-1) & 1]
    def dictionary_address(self, s):
        return sum(self.U[k][low(s, k)+1] for k in range(1, self.n+1) if not s >> (k-1) & 1)
    def string(self, r):
        s, m = 0, self.N
        for k in range(self.n, 0, -1):
            if r >= self.W[k-1][m]:
                r -= self.W[k-1][m]; m -= 1; s |= 1 << (k-1)
        return s

def low(s, k): return (s & ((1 << k)-1)).bit_count()
def bits(orbs): return sum(1 << (o-1) for o in orbs)
def orbitals(s): return [k+1 for k in range(s.bit_length()) if s >> k & 1]
def binomial_address(s): return sum(comb(o-1, i+1) for i, o in enumerate(orbitals(s)))
def dictionary_list(n, N): return [bits(c) for c in combinations(range(1, n+1), N)]
def holes_particles(s, n1, n2): return n1 - low(s, n1), (s >> (n1+n2)).bit_count()
def gate_rule(n1, n2, N, h, p):
    return lambda k, m: not (k == n1 and m < n1-h) and not (k == n1+n2 and m < N-p)
def class_rule(n1, n2, N, h, p):
    return lambda k, m: not (k == n1 and m != n1-h) and not (k == n1+n2 and m != N-p)
def m_min(k, n1, n2, n3, N, h, p):
    return max(0, N-(n1+n2+n3)+k, min(k, n1)-h, N-p-max(0, n1+n2-k))
def class_size(n1, n2, n3, N, h, p):
    e2 = N-n1+h-p
    return comb(n1, h)*comb(n2, e2)*comb(n3, p) if e2 >= 0 else 0
def check_orders(g, good):
    assert g.size == len(good) == g.U[0][0]
    for i, s in enumerate(good): assert g.dictionary_address(s) == i
    for i, s in enumerate(sorted(good)): assert g.address(s) == i and g.string(i) == s
def check_vertex_weights(g, keep):
    for k in range(g.n+1):
        count = [0]*(g.N+1)
        for s in range(1 << k):
            if s.bit_count() <= g.N and all(keep(j, low(s, j)) for j in range(k+1)):
                count[s.bit_count()] += 1
        assert count == g.W[k][:g.N+1]

# full graphs: enumeration, closed form, PySCF, independence of n
for n in range(1, 10):
    for N in range(1, n+1):
        g = Graph(n, N, lambda k, m: True); big = Graph(n+2, N, lambda k, m: True)
        check_orders(g, dictionary_list(n, N))
        for i, s in enumerate(sorted(dictionary_list(n, N))):
            assert binomial_address(s) == i == cistring.str2addr(n, N, s) == big.address(s)
# random vertex deletions
rnd = random.Random(1); nontrivial = 0
for trial in range(60):
    n, N = 8, rnd.randint(2, 6)
    dead = {(rnd.randint(1, n-1), rnd.randint(0, N)) for _ in range(5)}
    keep = lambda k, m: (k, m) not in dead
    good = [s for s in dictionary_list(n, N) if all(keep(k, low(s, k)) for k in range(n+1))]
    g = Graph(n, N, keep); check_orders(g, good); check_vertex_weights(g, keep)
    nontrivial += 0 < len(good) < comb(n, N)
assert nontrivial > 30
# RAS graphs against popcount filtering
cases = 0
for n1, n2, n3, h, p in product((0, 2, 3), (0, 1, 3), (1, 3), (0, 1, 2), (0, 1, 2)):
    n = n1+n2+n3
    for N in range(1, n+1):
        every = dictionary_list(n, N); hp = {s: holes_particles(s, n1, n2) for s in every}
        good = [s for s in every if hp[s][0] <= h and hp[s][1] <= p]
        g = Graph(n, N, gate_rule(n1, n2, N, h, p)); check_orders(g, good); cases += 1
        assert all(g.address(s) is None for s in set(every)-set(good))
        if good:
            band = lambda k, m: m_min(k, n1, n2, n3, N, h, p) <= m <= min(k, N)
            assert {(k, low(s, k)) for s in good for k in range(n+1)} == \
                   {(k, m) for k in range(n+1) for m in range(N+1) if band(k, m)}
            check_orders(Graph(n, N, band), good)
        member = [s for s in every if hp[s] == (h, p)]
        check_orders(Graph(n, N, class_rule(n1, n2, N, h, p)), member)
        assert len(member) == class_size(n1, n2, n3, N, h, p)
        for i, s in enumerate(sorted(member)):
            s1, s2, s3 = s & ((1 << n1)-1), s >> n1 & ((1 << n2)-1), s >> (n1+n2)
            L1, L2 = comb(n1, h), comb(n2, s2.bit_count())
            assert i == binomial_address(s1)+L1*binomial_address(s2)+L1*L2*binomial_address(s3)

class RAS:
    def __init__(self, n1, n2, n3, N, hmax, pmax):
        self.n1, self.n2, self.n = n1, n2, n1+n2+n3
        gs = {(h, p): Graph(self.n, N, class_rule(n1, n2, N, h, p))
              for h in range(hmax+1) for p in range(pmax+1)}
        self.g = {c: g for c, g in gs.items() if g.size}
        self.offset, self.dim = {}, 0
        for a, b in product(self.g, self.g):
            if a[0]+b[0] <= hmax and a[1]+b[1] <= pmax:
                self.offset[a, b] = self.dim; self.dim += self.g[a].size*self.g[b].size
    def locate(self, s):
        c = holes_particles(s, self.n1, self.n2)
        return (c, self.g[c].address(s)) if c in self.g else None
    def address(self, sa, sb):
        (a, i), (b, j) = self.locate(sa), self.locate(sb)
        return self.offset[a, b] + i*self.g[b].size + j
    def hamiltonian(self, h1, eri):
        n = self.n; exc = {}
        same = {(a, b): np.zeros((self.g[a].size, self.g[b].size)) for a in self.g for b in self.g}
        for cJ, g in self.g.items():
            for J in range(g.size):
                s = g.string(J); occ = [k for k in range(n) if s >> k & 1]
                for q in occ:
                    t = s ^ 1 << q
                    for p in range(n):
                        hit = None if t >> p & 1 else self.locate(t | 1 << p)
                        if hit:
                            sg = (-1)**(low(s, q)+low(t, p))
                            exc.setdefault((hit[0], cJ), []).append((hit[1], J, p*n+q, sg))
                            same[hit[0], cJ][hit[1], J] += sg*h1[p, q]
                for q, u in combinations(occ, 2):
                    t = s ^ 1 << q ^ 1 << u; base = low(s, q)+low(s ^ 1 << q, u)
                    for p, r in combinations([k for k in range(n) if not t >> k & 1], 2):
                        hit = self.locate(t | 1 << p | 1 << r)
                        if hit:
                            sg = (-1)**(base+low(t, r)+low(t | 1 << r, p))
                            same[hit[0], cJ][hit[1], J] += sg*(eri[p, q, r, u]-eri[p, u, r, q])
        exc = {k: np.array(v).T for k, v in exc.items()}
        g2 = eri.reshape(n*n, n*n); R, C, V = [], [], []
        for ((a, b), o1), ((c, d), o2) in product(self.offset.items(), repeat=2):
            Lb, Ld = self.g[b].size, self.g[d].size
            if (a, c) in exc and (b, d) in exc:
                x, y = exc[a, c], exc[b, d]
                R.append(o1+x[0][:, None]*Lb+y[0]); C.append(o2+x[1][:, None]*Ld+y[1])
                V.append(g2[np.ix_(x[2], y[2])]*np.outer(x[3], y[3]))
            if b == d:
                i, j = np.nonzero(same[a, c]); k = np.arange(Lb)
                R.append(o1+i[:, None]*Lb+k); C.append(o2+j[:, None]*Lb+k)
                V.append(np.outer(same[a, c][i, j], np.ones(Lb)))
            if a == c:
                i, j = np.nonzero(same[b, d]); k = np.arange(self.g[a].size)[:, None]
                R.append(o1+k*Lb+i); C.append(o2+k*Ld+j)
                V.append(np.outer(np.ones(len(k)), same[b, d][i, j]))
        R, C, V = (np.concatenate([z.ravel() for z in X]) for X in (R, C, V))
        return sparse.csr_matrix((V, (R, C)), shape=(self.dim, self.dim))

# worked example: water, RHF/6-31G, frozen lowest orbital
bond, angle = 0.96, 104.5
y, z = bond*np.sin(np.radians(angle/2)), bond*np.cos(np.radians(angle/2))
mol = gto.M(atom=[('O', (0, 0, 0)), ('H', (0, y, z)), ('H', (0, -y, z))],
            basis='6-31g', symmetry=True, verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.kernel(); assert mf.converged
mo = mf.mo_coeff
hmo = mo.T @ mf.get_hcore() @ mo
gmo = np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), mo, mo, mo, mo, optimize=True)
ecore = mol.energy_nuc()+2*hmo[0, 0]+gmo[0, 0, 0, 0]
h1 = (hmo+2*gmo[:, :, 0, 0]-gmo[:, 0, 0, :])[1:, 1:].copy()
eri = gmo[1:, 1:, 1:, 1:].copy()
n1, n2, n3, N, hmax, pmax = 3, 2, 7, 4, 2, 2; n = n1+n2+n3
rng = np.random.default_rng(0)
def ground(H):
    v0 = 0.01*rng.standard_normal(H.shape[0]); v0[0] += 1
    e, v = eigsh(H, k=1, which='SA', v0=v0, tol=1e-11); return e[0]+ecore, v[:, 0]

full = [int(s) for s in cistring.make_strings(range(n), N)]
hp = np.array([holes_particles(s, n1, n2) for s in full])
rule = gate_rule(n1, n2, N, hmax, pmax); gate = Graph(n, N, rule); check_vertex_weights(gate, rule)
lim = [m_min(k, n1, n2, n3, N, hmax, pmax) for k in range(n+1)]
pruned = Graph(n, N, lambda k, m: lim[k] <= m <= min(k, N))
per_spin = (hp[:, 0] <= hmax) & (hp[:, 1] <= pmax)
rank = {s: i for i, s in enumerate(sorted(s for s, ok in zip(full, per_spin) if ok))}
loops = 0
for s in rank:
    for q in orbitals(s):
        for p in range(1, n+1):
            t = s ^ 1 << (q-1) | 1 << (p-1)
            if t in rank:
                lo, hi = min(p, q), max(p, q); loops += 1
                assert sum(pruned.arcs(t, lo, hi))-sum(pruned.arcs(s, lo, hi)) == rank[t]-rank[s]
span = [rank[s] for s in rank if holes_particles(s, n1, n2) == (1, 1)]
assert max(span)-min(span)+1 > len(span)
top = max(binomial_address(s) for s in rank); assert top >= len(rank)

ras = RAS(n1, n2, n3, N, hmax, pmax)
mask = (hp[:, None, 0]+hp[None, :, 0] <= hmax) & (hp[:, None, 1]+hp[None, :, 1] <= pmax)
ia, ib = np.nonzero(mask)
adr = np.array([ras.address(full[i], full[j]) for i, j in zip(ia, ib)])
assert np.array_equal(np.sort(adr), np.arange(ras.dim)) and ras.dim < len(rank)**2
def embed(v):
    c = np.zeros(mask.shape); c[ia, ib] = v[adr]; return c
H = ras.hamiltonian(h1, eri); assert abs(H-H.T).max() < 1e-10
h2e = direct_spin1.absorb_h1e(h1, eri, n, (N, N), .5)
sigma = lambda v: direct_spin1.contract_2e(h2e, embed(v), n, (N, N)).reshape(mask.shape)[ia, ib]
v = rng.standard_normal(ras.dim); v /= np.linalg.norm(v)
sigma_err = abs(sigma(v)-(H @ v)[adr]).max(); assert sigma_err < 1e-10
e_ras, c = ground(H)
assert np.linalg.norm(sigma(c)-(e_ras-ecore)*c[adr]) < 1e-6
ss = lambda x: spin_op.contract_ss(x, n, (N, N)).reshape(mask.shape)
leak = np.linalg.norm(ss(embed(v))[~mask]); assert leak < 1e-12
pm = np.outer(per_spin, per_spin); w = pm*rng.standard_normal(pm.shape); w /= np.linalg.norm(w)
leak_prod = np.linalg.norm(ss(w)[~pm]); assert leak_prod > 1e-2
s2 = np.sum(embed(c)*ss(embed(c))); assert abs(s2) < 1e-8
hf = bits(range(1, N+1)); k0 = ras.address(hf, hf)
assert abs(H[k0, k0]+ecore-mf.e_tot) < 1e-9
sd = RAS(N, 0, n-N, N, 2, 2); e_sd, _ = ground(sd.hamiltonian(h1, eri))
ref = ci.CISD(mf, frozen=1); ref.conv_tol = 1e-11; ref.kernel()
assert abs(e_sd-ref.e_tot) < 1e-7 and e_ras < e_sd

eV = physical_constants['Hartree energy in eV'][0]
labels = symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, mo)
sa, sb, sx = bits([1, 3, 5, 9]), bits([1, 2, 3, 7]), bits([1, 3, 7, 9])
(ca, aa), (cb, ab) = ras.locate(sa), ras.locate(sb)
print(f"RAS cases (partition, limits, N) tested: {cases}; ordered string pairs compared, identical pairs (p = q) included: {loops}")
print(f"H2O RHF/6-31G, R = {bond} angstrom, angle = {angle} deg, 1 frozen orbital")
print(f"n1,n2,n3 = {n1},{n2},{n3}; N per spin = {N}; hmax = {hmax}; pmax = {pmax}")
print("irreps of orbitals 1..12:", *labels[1:])
print("m_min(k), k=0..12:", *lim)
for m in range(N+1): print(f"pruned W(k,{m}), k=0..12:", *[pruned.W[k][m] for k in range(n+1)])
nv = lambda g: sum(x > 0 for row in g.W for x in row)
print(f"vertices with W>0: gates only {nv(gate)}, pruned {nv(pruned)}")
print(f"strings: full {len(full)}, RAS {pruned.size}; top binomial address in RAS set {top}")
print("class sizes (h,p):", {k: g.size for k, g in ras.g.items()})
print(f"class (1,1) in single graph: {len(span)} strings on addresses {min(span)}..{max(span)}")
whole = Graph(n, N, lambda k, m: True)
for name, g in (("full", whole), ("RAS", pruned), ("class", ras.g[ca])):
    print(f"alpha {orbitals(sa)} {name} graph: arcs {g.arcs(sa, 1, n)}, address {g.address(sa)}")
print(f"alpha dictionary address: full {whole.dictionary_address(sa)}, RAS {pruned.dictionary_address(sa)}")
print(f"radix digits a1,a2,a3 = {binomial_address(sa & 7)},{binomial_address(sa >> 3 & 3)},"
      f"{binomial_address(sa >> 5)}; L1,L2,L3 = {comb(n1, 1)},{comb(n2, 1)},{comb(n3, 1)}")
print(f"loop 5->7: old arcs {pruned.arcs(sa, 5, 7)}, new arcs {pruned.arcs(sx, 5, 7)}, "
      f"new address {pruned.address(sx)}")
print(f"beta {orbitals(sb)}: class {cb}, class address {ab}, L = {ras.g[cb].size}")
print(f"block {ca},{cb}: offset {ras.offset[ca, cb]}; determinant address {ras.address(sa, sb)}")
print(f"blocks {len(ras.offset)}; determinants RAS {ras.dim}, CISD {sd.dim}")
print(f"determinants: per-spin product {len(rank)**2}, full CI {len(full)**2}")
print(f"max sigma deviation from PySCF = {sigma_err:.1e} hartree")
print(f"S^2 leak norm: RAS {leak:.1e}, per-spin product {leak_prod:.3f}; <S^2> = {abs(s2):.1e}")
print(f"E core+nuclear = {ecore:.8f} hartree")
print(f"E RHF = {mf.e_tot:.8f} hartree")
print(f"E CISD graph = {e_sd:.8f} hartree; PySCF = {ref.e_tot:.8f} hartree")
print(f"E RAS-CI = {e_ras:.8f} hartree; RHF weight = {c[k0]**2:.5f}")
print(f"E RAS - E RHF = {e_ras-mf.e_tot:.6f} hartree = {(e_ras-mf.e_tot)*eV:.4f} eV")
print(f"E RAS - E CISD = {e_ras-e_sd:.6f} hartree = {(e_ras-e_sd)*eV:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
RAS cases (partition, limits, N) tested: 810; ordered string pairs compared, identical pairs (p = q) included: 7362
H2O RHF/6-31G, R = 0.96 angstrom, angle = 104.5 deg, 1 frozen orbital
n1,n2,n3 = 3,2,7; N per spin = 4; hmax = 2; pmax = 2
irreps of orbitals 1..12: A1 B2 A1 B1 A1 B2 B2 B1 A1 A1 B2 A1
m_min(k), k=0..12: 0 0 0 1 1 2 2 2 2 2 2 3 4
pruned W(k,0), k=0..12: 1 1 1 0 0 0 0 0 0 0 0 0 0
pruned W(k,1), k=0..12: 0 1 2 3 3 0 0 0 0 0 0 0 0
pruned W(k,2), k=0..12: 0 0 1 3 6 9 9 9 9 9 9 0 0
pruned W(k,3), k=0..12: 0 0 0 1 4 10 19 28 37 46 55 64 0
pruned W(k,4), k=0..12: 0 0 0 0 1 5 15 34 62 99 145 200 264
vertices with W>0: gates only 37, pruned 34
strings: full 495, RAS 264; top binomial address in RAS set 458
class sizes (h,p): {(0, 0): 2, (0, 1): 7, (1, 0): 3, (1, 1): 42, (1, 2): 63, (2, 1): 21, (2, 2): 126}
class (1,1) in single graph: 42 strings on addresses 6..206
alpha [1, 3, 5, 9] full graph: arcs [0, 1, 4, 70], address 75
alpha [1, 3, 5, 9] RAS graph: arcs [0, 1, 4, 62], address 67
alpha [1, 3, 5, 9] class graph: arcs [0, 1, 3, 18], address 22
alpha dictionary address: full 56, RAS 56
radix digits a1,a2,a3 = 1,1,3; L1,L2,L3 = 3,2,7
loop 5->7: old arcs [4], new arcs [19], new address 82
beta [1, 2, 3, 7]: class (0, 1), class address 1, L = 7
block (1, 1),(0, 1): offset 1488; determinant address 1643
blocks 26; determinants RAS 4428, CISD 1425
determinants: per-spin product 69696, full CI 245025
max sigma deviation from PySCF = 1.1e-15 hartree
S^2 leak norm: RAS 0.0e+00, per-spin product 1.516; <S^2> = 5.8e-21
E core+nuclear = -52.13775639 hartree
E RHF = -75.98394030 hartree
E CISD graph = -76.11335625 hartree; PySCF = -76.11335625 hartree
E RAS-CI = -76.11352026 hartree; RHF weight = 0.96024
E RAS - E RHF = -0.129580 hartree = -3.5261 eV
E RAS - E CISD = -0.000164 hartree = -0.0045 eV
ALL CHECKS PASSED
```
